# Retarded dispersion forces between hydrogen atoms and near a conducting wall: a program that tests the result

```python
# Retarded dispersion energy of two ground-state hydrogen atoms, and of one
# hydrogen atom facing a perfectly conducting plane (atomic units).
#   V(R) = -1/(pi R^6)   int_0^inf alpha(i xi)^2 G(xi R/c) d xi
#   U(z) = -1/(4 pi z^3) int_0^inf alpha(i xi)   F(xi z/c) d xi
#   G(x) = exp(-2x)(x^4+2x^3+5x^2+6x+3),  F(y) = exp(-2y)(1+2y+2y^2)
# Limits: V -> -C6/R^6 and -C7/R^7, C7 = 23 c alpha(0)^2/(4 pi);
#         U -> -C3/z^3 and -C4/z^4, C4 = 3 c alpha(0)/(8 pi).
# alpha(i xi): dipole polarizability at imaginary frequency; c: light speed;
# omega, f: excitation energies and oscillator strengths.
import numpy as np
import sympy as sp
from scipy import constants
from scipy.special import roots_genlaguerre, eval_genlaguerre, gammaln

c = 1.0 / constants.fine_structure
bohr_nm = constants.physical_constants["Bohr radius"][0] * 1e9
hartree_ev = constants.physical_constants["Hartree energy in eV"][0]
pi = np.pi


def G(x):
    return np.exp(-2*x) * (x**4 + 2*x**3 + 5*x**2 + 6*x + 3)


def F(y):
    return np.exp(-2*y) * (1 + 2*y + 2*y**2)


# ---------- symbolic checks: field tensor, integrals, static response --------
X, Y, Z, R, kap, r, t = sp.symbols("X Y Z R kappa r t", positive=True)
dist = sp.sqrt(X**2 + Y**2 + Z**2)
yukawa = sp.exp(-kap*dist) / dist
axes = (X, Y, Z)
tensor = sp.Matrix(3, 3, lambda i, j: sp.diff(yukawa, axes[i], axes[j])
                   - (kap**2*yukawa if i == j else 0))
tensor = tensor.subs({X: 0, Y: 0, Z: R})
poly_G = t**4 + 2*t**3 + 5*t**2 + 6*t + 3
poly_F = 1 + 2*t + 2*t**2
claimed = 2*sp.exp(-2*kap*R)*poly_G.subs(t, kap*R)/R**6
assert sp.simplify((tensor*tensor).trace() - claimed) == 0


def moment(poly, power):
    return sp.integrate(sp.expand(t**power*poly)*sp.exp(-2*t), (t, 0, sp.oo))


int_G, int_F = moment(poly_G, 0), moment(poly_F, 0)
assert int_G == sp.Rational(23, 4) and int_F == sp.Rational(3, 2)
slope_G = sp.diff(sp.exp(-2*t)*poly_G, t)
assert sp.simplify(slope_G + 2*sp.exp(-2*t)*(t**4 + 2*t**2 + t)) == 0
slope_F = sp.diff(sp.exp(-2*t)*poly_F, t)
assert sp.simplify(slope_F + 4*t**2*sp.exp(-2*t)) == 0


def shifted_hamiltonian(radial):
    """(H - E0) acting on the radial part of an l = 1 function."""
    lap = sp.diff(r**2*sp.diff(radial, r), r)/r**2 - 2*radial/r**2
    return -lap/2 - radial/r + radial/2


first = 1 + r/2
second = sp.Rational(11, 6) + sp.Rational(11, 12)*r + r**2/6
source = r*sp.exp(-r)
assert sp.simplify(shifted_hamiltonian(first*source) - source) == 0
assert sp.simplify(shifted_hamiltonian(second*source) - first*source) == 0


def ground_average_z2(g):
    integrand = sp.expand(4*r**4*g/3)*sp.exp(-2*r)
    return sp.integrate(integrand, (r, 0, sp.oo))


alpha0_exact = 2*ground_average_z2(first)
S4_exact = 2*ground_average_z2(sp.expand(first*second))
alpha0, S4 = float(alpha0_exact), float(S4_exact)

# ---------- hydrogen p pseudostates in a Laguerre basis ----------------------
size = 30
nodes, weights = roots_genlaguerre(size + 4, 2)
rad, wt = nodes/2, weights/8          # weight r^2 exp(-2r) dr
g_fun, du_fun = [], []
for n in range(size):
    norm = np.exp(0.5*(5*np.log(2) + gammaln(n + 1) - gammaln(n + 5)))
    lag = eval_genlaguerre(n, 4, nodes)
    dlag = -2*eval_genlaguerre(n - 1, 5, nodes) if n > 0 else 0*nodes
    g_fun.append(norm*lag)
    du_fun.append(norm*(2*lag + rad*(dlag - lag)))
g_fun, du_fun = np.array(g_fun), np.array(du_fun)
overlap = (g_fun*wt*rad**2) @ g_fun.T
assert np.allclose(overlap, np.eye(size), atol=1e-9)
ham = 0.5*(du_fun*wt) @ du_fun.T + (g_fun*wt*(1 - rad)) @ g_fun.T
energy, vectors = np.linalg.eigh(ham)
omega = energy + 0.5
z_elem = vectors.T @ ((g_fun*wt*rad) @ (2*rad)/np.sqrt(3))
z_sq = z_elem**2
f = 2*omega*z_sq


def polarizability(xi, freq, strength):
    xi = np.atleast_1d(xi)
    return (strength/(freq**2 + xi[:, None]**2)).sum(axis=1)


# Independent spectrum: true bound states plus the ionization continuum.
x_leg, w_leg = np.polynomial.legendre.leggauss(300)
u_leg, v_leg = (x_leg + 1)/2, w_leg/2
n_max = 3000
nb = np.arange(2, n_max + 1, dtype=float)
f_bound = np.exp(8*np.log(2) - np.log(3) + 5*np.log(nb)
                 + (2*nb - 4)*np.log(nb - 1) - (2*nb + 4)*np.log(nb + 1))
f_tail = 256*np.exp(-4)/3 / (2*(n_max + 0.5)**2)
k_el = u_leg/(1 - u_leg)
f_cont = (256/3*np.exp(-4*np.arctan(k_el)/k_el)
          / (1 - np.exp(-2*pi/k_el))/(1 + k_el**2)**4
          * k_el*v_leg/(1 - u_leg)**2)
omega_true = np.concatenate([(1 - 1/nb**2)/2, [0.5], (1 + k_el**2)/2])
f_true = np.concatenate([f_bound, [f_tail], f_cont])
assert abs(f_true.sum() - 1) < 1e-6 and abs(f.sum() - 1) < 1e-8
xi_test = np.array([0.0, 0.3, 1.0, 5.0])
alpha_test = polarizability(xi_test, omega, f)
assert np.allclose(alpha_test, polarizability(xi_test, omega_true, f_true),
                   rtol=1e-6)
assert abs(alpha_test[0] - alpha0) < 1e-8
assert abs((f/omega**4).sum() - S4) < 1e-6


# ---------- potentials -------------------------------------------------------
def frequency_grid(length):
    scale = 1/(1 + length/c)
    return scale*u_leg/(1 - u_leg), scale*v_leg/(1 - u_leg)**2


def pair_energy(R_val):
    xi, w = frequency_grid(R_val)
    a = polarizability(xi, omega, f)
    return -(w*a**2*G(xi*R_val/c)).sum()/(pi*R_val**6)


def wall_energy(z_val):
    xi, w = frequency_grid(z_val)
    a = polarizability(xi, omega, f)
    return -(w*a*F(xi*z_val/c)).sum()/(4*pi*z_val**3)


pair_sum = omega[:, None] + omega[None, :]
C6 = 6*(np.outer(z_sq, z_sq)/pair_sum).sum()
W = 0.5*(np.outer(f, f)/pair_sum).sum()
xi0, w0 = frequency_grid(0.0)
C6_true = 3/pi*(w0*polarizability(xi0, omega_true, f_true)**2).sum()
assert abs(C6 - C6_true) < 1e-5
C3 = float(ground_average_z2(sp.Integer(1)))/4
C7 = 23*c*alpha0**2/(4*pi)
C4 = 3*c*alpha0/(8*pi)

# Onset of retardation (formal small distance isolates the first correction;
# the next power of distance/c is below one percent of it).
assert abs((C6 + pair_energy(1.0))*c**2/W - 1) < 0.02
assert abs((C3 + wall_energy(1.0))*4*pi*c - 1) < 0.02
# Approach to the far laws, including the leading correction.
pair_corr = float(2*moment(poly_G, 2)/int_G)*S4/alpha0*c**2
wall_corr = float(moment(poly_F, 2)/int_F)*S4/alpha0*c**2
assert moment(poly_G, 2)*2/int_G == sp.Rational(129, 23)
assert moment(poly_F, 2)/int_F == sp.Rational(5, 3)
far = 1e5
assert abs((1 + pair_energy(far)*far**7/C7)*far**2/pair_corr - 1) < 2e-3
assert abs((1 + wall_energy(far)*far**4/C4)*far**2/wall_corr - 1) < 2e-3
for d in np.geomspace(10, 1e5, 25):
    assert -pair_energy(d) < min(C6/d**6, C7/d**7)
    assert -wall_energy(d) < min(C3/d**3, C4/d**4)

# ---------- field correlations from plane-wave and standing-wave modes -------
x_big, w_big = np.polynomial.legendre.leggauss(900)


def mean_cos(a):
    return np.sin(a)/a


def mean_mu2_cos(a):
    return np.sin(a)/a + 2*np.cos(a)/a**2 - 2*np.sin(a)/a**3


def mode_integral(kappa, a_per_k, angular):
    """Mode sum with a Gaussian cutoff. The field obeys Laplacian = kappa^2
    away from its source, so exp(-s(k^2+kappa^2)) leaves it unchanged."""
    s = 0.004
    k, w = 50*(x_big + 1), 50*w_big
    return 2/pi*(w*k**4/(k**2 + kappa**2)*angular(k*a_per_k)
                 * np.exp(-s*(k**2 + kappa**2))).sum()


kv = 0.7
longitudinal = mode_integral(kv, 1.0, lambda a: mean_cos(a) - mean_mu2_cos(a))
transverse = mode_integral(kv, 1.0,
                           lambda a: (mean_cos(a) + mean_mu2_cos(a))/2)
assert abs(longitudinal - np.exp(-kv)*(2 + 2*kv)) < 1e-7
assert abs(transverse + np.exp(-kv)*(1 + kv + kv**2)) < 1e-7
z_half = 0.5
reflected = mode_integral(kv, 2*z_half, lambda a: -2*mean_mu2_cos(a))
assert abs(reflected - F(kv*z_half)/(2*z_half**3)) < 1e-7


# ---------- wall energy by real-frequency second-order perturbation theory ---
def wall_second_order(z_val, s):
    top = np.sqrt(40/s)
    q, w = top*(x_big + 1)/2, top*w_big/2
    field = w*q**3*(-2*mean_mu2_cos(2*q))*np.exp(-s*q**2)
    per_state = (field/(q + omega[:, None]*z_val/c)).sum(axis=1)
    return -(z_sq*per_state).sum()/(pi*z_val**3)


z_mid = 200.0
wall_pt = 2*wall_second_order(z_mid, 5e-4) - wall_second_order(z_mid, 1e-3)
# After linear extrapolation in s the relative difference is below 1e-6.
assert abs(wall_pt/wall_energy(z_mid) - 1) < 1e-4

# ---------- fourth-order energy: two two-level atoms and two field modes -----
levels = 6
lower = np.diag(np.sqrt(np.arange(1, levels)), 1)
quad_op, number = lower + lower.T, np.diag(np.arange(levels, dtype=float))
sx, excited = np.array([[0., 1.], [1., 0.]]), np.diag([0., 1.])
i2, il = np.eye(2), np.eye(levels)


def product(a, b, m1, m2):
    return np.kron(np.kron(a, b), np.kron(m1, m2))


gap_a, gap_b, modes = 1.0, 1.3, (0.8, 1.7)
amp_a, amp_b = (1.0, 0.6), (0.7, 0.9)
free = (gap_a*product(excited, i2, il, il) + gap_b*product(i2, excited, il, il)
        + modes[0]*product(i2, i2, number, il)
        + modes[1]*product(i2, i2, il, number))
couple_a = (amp_a[0]*product(sx, i2, quad_op, il)
            + amp_a[1]*product(sx, i2, il, quad_op))
couple_b = (amp_b[0]*product(i2, sx, quad_op, il)
            + amp_b[1]*product(i2, sx, il, quad_op))


def ground(ga, gb):
    return np.linalg.eigvalsh(free - ga*couple_a - gb*couple_b)[0]


def joint_part(g):
    return (ground(g, g) - ground(g, 0) - ground(0, g) + ground(0, 0))/g**4


model_exact = (4*joint_part(0.015) - joint_part(0.03))/3
xi = xi0
response = [2*gap/(gap**2 + xi**2) for gap in (gap_a, gap_b)]
exchange = sum(amp_a[m]*amp_b[m]*2*modes[m]/(modes[m]**2 + xi**2)
               for m in range(2))
model_formula = -(w0*response[0]*response[1]*exchange**2).sum()/(2*pi)
# Remaining difference: higher orders in the coupling after extrapolation.
assert abs(model_exact/model_formula - 1) < 2e-3

# ---------- printed results --------------------------------------------------
print(f"speed of light c = {c:.6f} a.u.")
print(f"bohr radius = {bohr_nm:.8f} nm; hartree = {hartree_ev:.6f} eV")
print(f"alpha(0) = {alpha0_exact} = {alpha0:.4f} a.u.")
print(f"S4 (minus the xi^2 coefficient) = {S4_exact} = {S4:.5f} a.u.")
for xv, av in zip(xi_test[1:], alpha_test[1:]):
    print(f"alpha(i xi) at xi = {xv:.1f} hartree: {av:.6f} a.u.")
print(f"integral of G = {int_G}; integral of F = {int_F}")
print(f"C6 = {C6:.6f} hartree bohr^6")
print(f"C6 from bound states and continuum = {C6_true:.6f} hartree bohr^6")
print(f"W (first pair retardation term) = {W:.5f} a.u.")
print(f"C7 = {C7:.2f} hartree bohr^7")
print(f"C7 = {C7*hartree_ev*bohr_nm**7:.4e} eV nm^7")
print(f"C3 = {C3:.4f} hartree bohr^3")
print(f"C4 = {C4:.4f} hartree bohr^4")
print(f"C4 = {C4*hartree_ev*bohr_nm**4:.4e} eV nm^4")
print(f"pair far correction: -(L/R)^2 with L = {np.sqrt(pair_corr):.1f} bohr")
print(f"wall far correction: -(L/z)^2 with L = {np.sqrt(wall_corr):.1f} bohr")
R_cross, z_cross = C7/C6, C4/C3
print(f"pair laws cross at R = {R_cross:.1f} bohr = {R_cross*bohr_nm:.2f} nm")
print(f"  V/(either law) there = {-pair_energy(R_cross)*R_cross**6/C6:.4f}")
print(f"wall laws cross at z = {z_cross:.1f} bohr = {z_cross*bohr_nm:.2f} nm")
print(f"  U/(either law) there = {-wall_energy(z_cross)*z_cross**3/C3:.4f}")
distances = (10, 30, 100, 300, 1000, 3000, 10000, 100000)
print("R (bohr) | V (hartree) | V/(-C6/R^6) | V/(-C7/R^7)")
for d in distances:
    v = pair_energy(float(d))
    print(f"{d:7d} | {v:.5e} | {-v*float(d)**6/C6:.5f}"
          f" | {-v*float(d)**7/C7:.5f}")
print("z (bohr) | U (hartree) | U/(-C3/z^3) | U/(-C4/z^4)")
for d in distances:
    v = wall_energy(float(d))
    print(f"{d:7d} | {v:.5e} | {-v*float(d)**3/C3:.5f}"
          f" | {-v*float(d)**4/C4:.5f}")
print(f"wall test at z = {z_mid:.0f} bohr: perturbation sum {wall_pt:.6e},")
print(f"  imaginary-frequency formula {wall_energy(z_mid):.6e} hartree")
print(f"two-level model, joint 4th-order coefficient: {model_exact:.6f}")
print(f"  from the response formula: {model_formula:.6f} (model units)")
print("OK")
```

It prints:

```
speed of light c = 137.035999 a.u.
bohr radius = 0.05291772 nm; hartree = 27.211386 eV
alpha(0) = 9/2 = 4.5000 a.u.
S4 (minus the xi^2 coefficient) = 319/12 = 26.58333 a.u.
alpha(i xi) at xi = 0.3 hartree: 2.978326 a.u.
alpha(i xi) at xi = 1.0 hartree: 0.742441 a.u.
alpha(i xi) at xi = 5.0 hartree: 0.039017 a.u.
integral of G = 23/4; integral of F = 3/2
C6 = 6.499027 hartree bohr^6
C6 from bound states and continuum = 6.499027 hartree bohr^6
W (first pair retardation term) = 0.46281 a.u.
C7 = 5078.99 hartree bohr^7
C7 = 1.6060e-04 eV nm^7
C3 = 0.2500 hartree bohr^3
C4 = 73.6086 hartree bohr^4
C4 = 1.5707e-02 eV nm^4
pair far correction: -(L/R)^2 with L = 788.8 bohr
wall far correction: -(L/z)^2 with L = 430.0 bohr
pair laws cross at R = 781.5 bohr = 41.36 nm
  V/(either law) there = 0.6392
wall laws cross at z = 294.4 bohr = 15.58 nm
  U/(either law) there = 0.5666
R (bohr) | V (hartree) | V/(-C6/R^6) | V/(-C7/R^7)
     10 | -6.49669e-06 | 0.99964 | 0.01279
     30 | -8.88889e-09 | 0.99707 | 0.03828
    100 | -6.33852e-12 | 0.97530 | 0.12480
    300 | -7.77989e-15 | 0.87267 | 0.33500
   1000 | -3.64499e-18 | 0.56085 | 0.71766
   3000 | -2.18578e-21 | 0.24518 | 0.94119
  10000 | -5.04793e-25 | 0.07767 | 0.99388
 100000 | -5.07868e-32 | 0.00781 | 0.99994
z (bohr) | U (hartree) | U/(-C3/z^3) | U/(-C4/z^4)
     10 | -2.44240e-04 | 0.97696 | 0.03318
     30 | -8.63756e-06 | 0.93286 | 0.09505
    100 | -2.00387e-07 | 0.80155 | 0.27223
    300 | -5.20077e-09 | 0.56168 | 0.57230
   1000 | -6.48098e-11 | 0.25924 | 0.88047
   3000 | -8.91444e-13 | 0.09628 | 0.98096
  10000 | -7.34735e-15 | 0.02939 | 0.99817
 100000 | -7.36072e-19 | 0.00294 | 0.99998
wall test at z = 200 bohr: perturbation sum -2.070824e-08,
  imaginary-frequency formula -2.070825e-08 hartree
two-level model, joint 4th-order coefficient: -1.398904
  from the response formula: -1.398905 (model units)
OK
```
